# Intersite Hubbard V in a Half-Filled Symmetric Dimer

## What symmetry already decides

Two equivalent sites carry one orbital each, and two electrons occupy them, one per spin. Suppose the state is symmetric under exchange of the sites and has no spin polarisation. The one-electron Hamiltonian of either spin, taken real, must then have the form

$$h=\begin{pmatrix} a & -\tau\\ -\tau & a\end{pmatrix}.$$

Its eigenvectors are $(1,1)/\sqrt2$ and $(1,-1)/\sqrt2$, whatever $a$ and $\tau$ are. For $\tau>0$ the first, bonding, orbital is lower and is filled. The density matrix of each spin is therefore a set of pure numbers, independent of every energy in the problem.

A Hubbard correction is an energy linear in $U$ and $V$ and at most quadratic in the density matrix. Its potential is then $U$ or $V$ times a pure number. The on-site part contains diagonal density elements only, so it cannot produce an off-diagonal potential. With $t$ the uncorrected hopping magnitude,

$$\tau=t+cV,\qquad \Delta=2\tau=2t+2cV ,$$

where $\Delta$ is the gap between the orbital levels. What remains is to find $c$, and to learn when the assumed symmetric state is the right one.

## The potential, with its factors of two

Let the orbitals be real and orthonormal, and let $n^\sigma_{IJ}=\sum_{\rm occ}\phi_I\phi_J$ be the density matrix of spin $\sigma$. The correction is

$$E_{UV}=\sum_\sigma\Big[\frac U2\sum_I n^\sigma_{II}(1-n^\sigma_{II})-\frac V2\sum_{I\neq J}n^\sigma_{IJ}n^\sigma_{JI}\Big],$$

where the last sum runs over ordered pairs. The dimer has two of them, $(1,2)$ and $(2,1)$, with equal contributions, so the intersite energy of one spin is $-V n_{12}n_{21}$. If each pair were counted once with the same prefactor $V/2$, the intersite potential derived below would be half as large.

The potential $v$ that enters the orbital equation is defined by $dE=\sum_{IJ}v_{IJ}\,dn_{JI}$. The on-site term gives

$$v_{II}=\frac U2(1-2n_{II})=U\left(\tfrac12-n_{II}\right).$$

For the intersite term,

$$dE=-V(n_{12}\,dn_{21}+n_{21}\,dn_{12})\quad\Rightarrow\quad v_{12}=-Vn_{12}.$$

The same result follows if one sets $n_{12}=n_{21}=x$ first. Then $E=-Vx^2$ and $dE/dx=-2Vx$. Since $x$ stands for two matrix elements, this derivative is $v_{12}+v_{21}=2v_{12}$, and again $v_{12}=-Vx$.

Filling the bonding orbital gives $n_{11}=n_{22}=n_{12}=\tfrac12$. Hence $v_{II}=0$ and $v_{12}=-V/2$, so $c=\tfrac12$:

$$\boxed{\;\tau=t+\frac V2,\qquad \Delta=2t+V\;}$$

The bonding level moves down by $V/2$ and the antibonding level up by $V/2$. If the bare matrix element is $+t$ instead of $-t$, the filled orbital is the odd one, $n_{12}=-\tfrac12$ and $v_{12}=+V/2$. The magnitude of the hopping grows by the same amount.

**Limit: other fillings.** Let the bonding and antibonding orbitals of one spin have occupations $f_b$ and $f_a$. Their off-diagonal densities are $+\tfrac12$ and $-\tfrac12$, so

$$n_{12}=\frac{f_b-f_a}2,\qquad \tau=t+\frac V2(f_b-f_a).$$

An empty or a completely filled spin channel keeps the hopping $t$. The correction acts on a bond in proportion to the excess of bonding over antibonding electrons, and half filling makes this excess as large as it can be.

**Numbers.** I take one bond of silicon, made of two sp³ hybrids that point at each other, with round and only roughly typical parameters $t=4$ eV, $U=3$ eV, $V=1.5$ eV. The off-diagonal potential is $-0.75$ eV, the hopping rises from 4 to $4+0.75=4.75$ eV, and the gap from 8 to $2\times4.75=9.5$ eV. With the Fermi level at mid-gap, the thermal occupation of the antibonding orbital at 300 K is $f_a=1/(e^{\Delta/2k_BT}+1)\approx10^{-80}$, so temperature does not weaken the correction through $f_b-f_a$.

## What the V term stands for

The correction energy is not the sum of the level shifts. With the bonding orbital filled, each spin contributes $2\cdot\frac U2\cdot\frac14-\frac V4$, so

$$E_{UV}=\frac{U-V}2=0.75\ \text{eV}.$$

The two occupied levels together move by $-V$, while the energy contains $-V/2$. The intersite energy is quadratic in $n$, and summing the potential over the occupied orbitals counts it twice.

To give the correction a physical meaning, a model of the uncorrected functional is needed. Let its interaction energy depend only on the total site populations $N_I=n^\uparrow_{II}+n^\downarrow_{II}$:

$$E_{\rm base}=\frac U2\sum_I N_I(N_I-1)+VN_1N_2 .$$

In the symmetric state its potential is equal on both sites, so it leaves the uncorrected gap at $2t$. Now use $N_I^2=(n^\uparrow_{II})^2+(n^\downarrow_{II})^2+2n^\uparrow_{II}n^\downarrow_{II}$ to write

$$Un^\uparrow_{II}n^\downarrow_{II}=\frac U2N_I(N_I-1)+\frac U2\sum_\sigma n^\sigma_{II}(1-n^\sigma_{II}).$$

Adding the two functionals therefore gives

$$E_{\rm base}+E_{UV}=U\sum_I n^\uparrow_{II}n^\downarrow_{II}+V\Big[N_1N_2-\sum_\sigma (n_{12}^\sigma)^2\Big].$$

This is the expectation value, in a single determinant, of the extended Hubbard interaction: $U$ for two electrons on one site and $V$ for each pair on different sites. The last term is the exchange between sites. Two electrons of equal spin avoid each other, and an electron shared by both sites does not repel itself. The base functional misses this, and the $V$ correction restores it.

**Limit: adding and removing an electron.** In the symmetric state the orbitals are fixed by symmetry and do not relax when an electron is added or removed. The level gap of this functional should then agree with a difference of total energies. For one electron the interaction vanishes and $E(1)=-t$. For two,

$$E(2)=-2t+\frac U2+V-\frac V2=-2t+\frac{U+V}2 .$$

For three electrons, one spin is full with $n_{12}=0$ and the other has its bonding orbital filled. Then $N_1=N_2=\tfrac32$ and

$$E(3)=-t+U+V\left(\tfrac94-\tfrac14\right)=-t+U+2V .$$

Therefore $E(1)+E(3)-2E(2)=-2t+U+2V+4t-U-V=2t+V$, the same gap.

**Limit: the exact dimer.** The extended Hubbard dimer can be solved without the single-determinant assumption. One electron, or one hole in the full shell, has no partner to correlate with, so $E(1)$ and $E(3)$ stay as they are. The two-electron ground state mixes the even covalent singlet, of energy $V$, with the even ionic singlet, of energy $U$. Four hopping processes, each with amplitude $-t$ and weight $\tfrac12$, couple them by $-2t$. The lower eigenvalue is

$$E(2)=\frac{U+V}2-\frac12\sqrt{(U-V)^2+16t^2},$$

and the gap becomes

$$\Delta_{\rm exact}=-2t+V+\sqrt{(U-V)^2+16t^2}\approx 2t+V+\frac{(U-V)^2}{8t}.$$

The last form holds for $|U-V|\ll4t$. At $U=V$ the mean-field gap is exact for this model, since every two-electron state then has the same interaction energy. For the silicon-like bond the exact gap is 9.57 eV, which is 0.07 eV above the corrected orbital gap.

## When the symmetric state is not the lowest

Now drop the assumption of symmetry, but keep one spatial orbital per spin. Write $n^\uparrow_{11}=(1+c_1)/2$, $n^\uparrow_{22}=(1-c_1)/2$ and $n^\uparrow_{12}=s_1/2$, with $c_1^2+s_1^2=1$ because one orbital is filled. Spin down has $c_2,s_2$ in the same way. The pieces of the energy are

$$\sum_I n^\uparrow_{II}n^\downarrow_{II}=\frac{1+c_1c_2}2,\qquad N_1N_2=1-\frac{(c_1+c_2)^2}4 .$$

The exchange term subtracts $(s_1^2+s_2^2)/4$ from $N_1N_2$. Since $c_i^2+s_i^2=1$, the bracket multiplying $V$ reduces to $(1-c_1c_2)/2$. With the kinetic energy $-t(s_1+s_2)$,

$$E=-t(s_1+s_2)+\frac{U+V}2+\frac{U-V}2\,c_1c_2 .$$

Take $U>V$. The last term favours opposite signs of $c_1$ and $c_2$, and $|c_1c_2|\le(c_1^2+c_2^2)/2$ shows that the minimum can be sought at $c_2=-c_1$, $s_1=s_2=s$. There $c_1c_2=-(1-s^2)$ and

$$E(s)=-2ts+\frac{U-V}2s^2+V .$$

The stationary point is $s=2t/(U-V)$. If $U-V\le2t$, it lies at or beyond $s=1$, and the symmetric state is the lowest. If $U-V>2t$, the electrons begin to separate: spin up has the larger weight on one site and spin down on the other. The imbalance grows continuously from zero at the threshold. This threshold belongs to the base functional chosen here; one with its own spin-polarisation energy would move it. For $V>U$ the same argument applies with $c_2=c_1$: if $V-U>2t$, both spins shift towards the same site, and the symmetric state is again not the lowest.

In the polarised state the hopping is $t+Vs/2$. The full on-site potential of one spin is $U$ times the opposite-spin population plus $VN_J$, with $N_J=1$ on both sites, so the two sites differ by $Uc$, where $c=\sqrt{1-s^2}$. The orbital gap is

$$\Delta=\sqrt{U^2c^2+(2t+Vs)^2}.$$

The stationary condition reads $2t=(U-V)s$, so $2t+Vs=Us$ and

$$\Delta=U\sqrt{c^2+s^2}=U .$$

The gap no longer depends on $V$. At the threshold $2t=U-V$ the two results join, since $2t+V=U$.

**Numbers.** The silicon-like bond has $U-V=1.5$ eV against $2t=8$ eV and is far inside the symmetric range. Now weaken the bond to $t=0.4$ eV, an arbitrary value, with $U$ and $V$ held fixed. The threshold hopping is $(U-V)/2=0.75$ eV, so the bond polarises:

- $s=0.8/1.5=0.533$, and the spin polarisation of a site is $c=0.846$.
- The hopping is $0.4+0.75\times0.533=0.8$ eV, an increase of 0.4 eV instead of 0.75 eV.
- The energy is 1.287 eV, against 1.450 eV for the symmetric state.
- The orbital gap is 3.0 eV, while the symmetric state has 2.3 eV and the exact dimer 2.89 eV.

A calculation forced to be non-magnetic would still give $2t+V=2.3$ eV here. That number is 0.6 eV below the exact gap of the model.

**A second symmetric solution.** The opening argument assumed $\tau>0$. Suppose the odd orbital is filled instead. Then $n_{12}=-\tfrac12$ and $\tau=t-V/2$. If $V>2t$ this is negative, the odd orbital is indeed the lower one, and the solution is self-consistent. It is not a minimum of the energy. Near $s_1=s_2=-1$ a spin imbalance $c_2=-c_1=c$ changes $E$ by $-[t+(U-V)/2]c^2$, which is negative for $U>V$. An equal imbalance $c_1=c_2=c$ changes it by $[(U-V)/2-t]c^2$, so among real orbitals the non-magnetic constraint holds this state in place only if $U-V>2t$. Only the kinetic energy differs from that of the bonding solution, so it lies $4t$ higher. For the weak bond $\tau=-0.35$ eV, the gap is 0.7 eV, and the energy is $1.45+1.6=3.05$ eV. A cycle started from the uncorrected symmetric density has $n_{12}=+\tfrac12$ and begins on the bonding solution.

## From one bond to a crystal of bonds

In silicon a bond is not isolated. Hybrids on the same atom are coupled, with a matrix element $-\kappa$, where $\kappa=(\varepsilon_p-\varepsilon_s)/4$ follows from the s and p energies. I take $\kappa=1.5$ eV, again a round, roughly typical value. The diamond cell has eight hybrids and four filled bands per spin.

At the zone centre, the s combination on an atom has energy $-3\kappa$ and the p combinations have $+\kappa$. The bonds split each by $\mp t$. The top filled level is bonding p at $\kappa-t$, and the lowest empty one is antibonding s at $-3\kappa+t$. Their separation is

$$2t-4\kappa=8-6=2\ \text{eV}.$$

For the corrected crystal, the on-site potential becomes the matrix $U(\tfrac12\delta_{hh'}-n_{hh'})$ over the hybrids of an atom, and $-Vn_{hh'}$ acts between all hybrids of neighbouring atoms. I iterated the Hamiltonian to self-consistency on an $8\times8\times8$ mesh of wave vectors. The smallest band gaps are:

- no correction: 2.00 eV
- $U$ alone: 0.74 eV
- $V$ alone: 3.23 eV
- $U$ and $V$: 2.03 eV

With $U=0$, $V$ widens the gap by 1.23 eV instead of 1.5 eV. One reason is the bond order, which is 0.463 instead of 0.5 because $\kappa$ mixes some antibonding character into the filled bands. If the band edges stay at the zone centre, the bond's own term gives $2\times1.5\times0.463=1.39$ eV, and the remaining $-0.16$ eV comes from the other hybrid pairs on neighbouring atoms.

The on-site $U$, which dropped out of the dimer, now matters. To first order in $\kappa/t$, a bonding orbital acquires the amplitude $(-\kappa/2)/(-2t)=\kappa/4t$ of the antibonding orbital on a neighbouring bond. The two bonds that meet at an atom each contribute $\kappa/8t$ to the density between their hybrids, so $n_{hh'}\approx\kappa/4t$. The potential $-Un_{hh'}$ raises $\kappa$ by $U\kappa/4t$, and the gap changes by

$$-4\cdot\frac{U\kappa}{4t}=-\frac{U\kappa}t=-1.1\ \text{eV}.$$

The self-consistent change is $-1.26$ eV. The near-cancellation of $U$ and $V$ in the last entry of the list belongs to these parameters and is not a general rule.

**Beside real silicon.** The measured gap is roughly 1.1 eV and indirect, with the conduction minimum away from the zone centre, whereas the uncorrected model has its lowest empty level at the zone centre and a top filled band that is flat at $\kappa-t$ throughout the zone. The model has a minimal basis and no hopping beyond nearest neighbours, and it lets the base functional respond to nothing but site populations. It therefore does not predict silicon's gap. Its use is to size the assumption that a real crystal breaks, the isolation of the bond. Coupling the bonds takes the fully corrected gap from 9.5 eV to about 2 eV and the widening due to $V$ alone from 1.5 to 1.2 eV. With $U$ present as well, the net widening over the uncorrected crystal is only 0.03 eV. The dimer result thus describes what $V$ does to a bond; the change of a band gap also needs the on-site term and the coupling between bonds.
